# Electron density at a point donor in silicon, before and after smoothing: test program

```python
"""
Result under test: around a fixed point donor the Boltzmann electron count
  N = 4 pi n0 * integral_0^R r^2 exp(l/r) dr,  l = C/kT,  C = e^2/(4 pi eps0 eps_r)
is infinite. Convolving the potential energy -C/r with an isotropic Gaussian
of standard deviation sigma per axis gives -C erf(r/(sqrt(2) sigma))/r, with
finite central depth sqrt(2/pi) C/sigma and a finite electron count.
n0: density where the potential is zero; R: radius of the counting ball.
Lengths are in nm, energies in eV and densities in nm^-3 unless labelled.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad, trapezoid
from scipy.special import erf, erfcx, expit

# Inputs: rough typical silicon values and chosen round parameters
eps_r, eps_oxide = 11.7, 3.9
temperature, sigma, ball_radius = 300.0, 1.0, 5.0
density_cm3 = 1e17
mass_long, mass_trans = 0.916, 0.19
lattice_constant, oxide_distance = 0.543, 5.0

n0 = density_cm3 * 1e-21
kT = const.k * temperature / const.e
coulomb_vacuum = const.e / (4 * np.pi * const.epsilon_0) * 1e9
C = coulomb_vacuum / eps_r
l = C / kT
hbar2_over_m0 = const.hbar**2 / (const.m_e * const.e) * 1e18
debye = np.sqrt(const.epsilon_0 * eps_r * kT / (const.e * density_cm3 * 1e6)) * 1e9

# ---------- Divergence of the Boltzmann count ----------
def scaled_cut_integral(delta, exponent):
    """Integral of r^2 exp(exponent(r)) from delta to R, times exp(-l/delta)."""
    width = delta**2 / l
    inner = [delta + m * width for m in (2, 8, 30, 100)]
    edges = [delta] + [x for x in inner if x < ball_radius] + [ball_radius]
    f = lambda r: r**2 * np.exp(exponent(r) - l / delta)
    return sum(quad(f, a, b, epsabs=0, epsrel=1e-9, limit=200)[0]
               for a, b in zip(edges[:-1], edges[1:]))

bare = lambda r: l / r
screened = lambda r: l * np.exp(-r / debye) / r
cutoffs = [1.0, 0.5, 0.25, 0.1]
cut_counts = []
for delta in cutoffs:
    integral = scaled_cut_integral(delta, bare) * np.exp(l / delta)
    assert integral >= l**4 / 24 * (1 / delta - 1 / ball_radius)
    cut_counts.append(4 * np.pi * n0 * integral)

small = 0.02
x_small = l / small
bare_small = scaled_cut_integral(small, bare)
growth_ratio = bare_small * l / small**4
# The next term of the large-x series is 20/x^2
assert abs(growth_ratio - 1 - 4 / x_small) < 30 / x_small**2
screen_ratio = scaled_cut_integral(small, screened) / bare_small
screen_floor = np.exp(-l / debye)
assert screen_floor <= screen_ratio < screen_floor * 1.001

# ---------- Local Fermi-Dirac count stays finite ----------
def fermi_half(x):
    """Normalized Fermi integral of order 1/2; tends to exp(x) for x << 0."""
    u = np.linspace(0, np.sqrt(max(x, 0) + 40), 6000)
    return 2 / np.sqrt(np.pi) * trapezoid(2 * u**2 * expit(x - u**2), u)

mass_dos = (mass_long * mass_trans**2) ** (1 / 3)
Nc = 12 * (mass_dos * kT / (2 * np.pi * hbar2_over_m0)) ** 1.5
eta = np.log(n0 / Nc)

def fermi_count(r_min, r_max, points=600):
    log_r = np.linspace(np.log(r_min), np.log(r_max), points)
    r = np.exp(log_r)
    n = Nc * np.array([fermi_half(eta + l / s) for s in r])
    return 4 * np.pi * trapezoid(r**3 * n, log_r)

fermi_total = fermi_count(0.005, ball_radius)
shell = fermi_count(0.005, 0.02, 200)
shell_law = (4 * np.pi * Nc * 4 / (3 * np.sqrt(np.pi)) * l**1.5
             * 2 / 3 * (0.02**1.5 - 0.005**1.5))
# The leading law ignores the chemical potential, a few percent here
assert abs(shell / shell_law - 1) < 0.05

# ---------- Gaussian smoothing ----------
def smoothed_energy(r):
    return -C * erf(r / (np.sqrt(2) * sigma)) / r

def convolved_energy(r):
    """Direct convolution of -C/r' with the Gaussian, polar coordinates."""
    f = lambda c, s: s * np.exp(-(r*r + s*s - 2*r*s*c) / (2 * sigma**2))
    value = dblquad(f, 0, r + 10 * sigma, -1, 1, epsabs=1e-10, epsrel=1e-9)[0]
    return -C * 2 * np.pi * value / (2 * np.pi * sigma**2) ** 1.5

depth = np.sqrt(2 / np.pi) * C / sigma
assert abs(convolved_energy(0.0) + depth) < 1e-7
for r in (0.5, 1.0, 3.0):
    assert abs(convolved_energy(r) - smoothed_energy(r)) < 1e-7
r_near = 0.2 * sigma
curvature_drop = 1 + convolved_energy(r_near) / depth
assert abs(curvature_drop - r_near**2 / (6 * sigma**2)) < 1e-4

rng = np.random.default_rng(7)
normals = rng.standard_normal((1_000_000, 3))
def sampled_inverse_radius(widths):
    inv = 1 / np.sqrt(((normals * widths) ** 2).sum(axis=1))
    return inv.mean(), inv.std() / np.sqrt(len(inv))
mean_inv, err_inv = sampled_inverse_radius(np.array([sigma] * 3))
assert abs(C * mean_inv - depth) < 5 * C * err_inv

grid = np.linspace(0.01, 20, 2000)
assert np.all(np.diff(smoothed_energy(grid)) > 0)
smooth_count = 4 * np.pi * n0 * quad(
    lambda r: r**2 * np.exp(-smoothed_energy(r) / kT), 0, ball_radius)[0]
uniform_count = 4 * np.pi / 3 * ball_radius**3 * n0
assert uniform_count < smooth_count < uniform_count * np.exp(depth / kT)

# ---------- Thermal smoothing length ----------
beads = 64
ring = 2*np.eye(beads) - np.roll(np.eye(beads), 1, 0) - np.roll(np.eye(beads), -1, 0)
path_variance = np.linalg.pinv(ring)[0, 0] / beads   # unit: hbar^2/(m kT)
assert abs(path_variance - 1 / 12) < 1e-4            # bead error 1/(12*64^2)
def thermal_sigma(mass, energy):
    return np.sqrt(hbar2_over_m0 / (12 * mass * energy))
mass_cond = 3 / (1 / mass_long + 2 / mass_trans)
sigma_c = thermal_sigma(mass_cond, kT)
sigma_l, sigma_t = thermal_sigma(mass_long, kT), thermal_sigma(mass_trans, kT)
aniso_inv = 2 / np.sqrt(np.pi) * quad(lambda s: 1 / (
    np.sqrt(1 + 2*sigma_l**2*s*s) * (1 + 2*sigma_t**2*s*s)), 0, np.inf)[0]
mc_aniso, err_aniso = sampled_inverse_radius(np.array([sigma_l, sigma_t, sigma_t]))
assert abs(mc_aniso - aniso_inv) < 5 * err_aniso
depth_aniso = C * aniso_inv
depth_iso = np.sqrt(2 / np.pi) * C / sigma_c
kT77 = const.k * 77 / const.e
sigma77 = thermal_sigma(mass_cond, kT77)
depth77 = np.sqrt(2 / np.pi) * C / sigma77

# ---------- Screening by carriers and by valence electrons ----------
def yukawa_mean(k):
    """Gaussian average of exp(-k r)/r at the centre."""
    return np.sqrt(2 / np.pi) / sigma - k * erfcx(k * sigma / np.sqrt(2))
def yukawa_quadrature(k):
    f = lambda r: 4*np.pi*r*np.exp(-r*r/(2*sigma**2) - k*r) / (2*np.pi*sigma**2)**1.5
    return quad(f, 0, 0.5)[0] + quad(f, 0.5, 12 * sigma)[0]
assert abs(yukawa_mean(1 / debye) - yukawa_quadrature(1 / debye)) < 1e-8
depth_screened = C * yukawa_mean(1 / debye)

bohr = const.physical_constants["Bohr radius"][0] * 1e9
valence_density = 32 / lattice_constant**3
k_fermi = (3 * np.pi**2 * valence_density) ** (1 / 3)
k_tf = np.sqrt(4 * k_fermi / (np.pi * bohr))
def eps_q(q):
    return 1 + (eps_r - 1) / (1 + (eps_r - 1) * q**2 / k_tf**2)
depth_eps_q = coulomb_vacuum * 2 / np.pi * quad(
    lambda q: np.exp(-q*q*sigma**2/2) / eps_q(q), 0, 12 / sigma)[0]
q0 = k_tf * np.sqrt(eps_r / (eps_r - 1))
extra_real_space = coulomb_vacuum * (1 - 1 / eps_r) * yukawa_quadrature(q0)
assert abs(depth_eps_q - depth - extra_real_space) < 1e-7

# ---------- Degeneracy and oxide images ----------
centre_boltzmann = n0 / Nc * np.exp(depth / kT)
centre_fermi = fermi_half(eta + depth / kT)
image_factor = (eps_r - eps_oxide) / (eps_r + eps_oxide)
donor_image = -image_factor * C / (2 * oxide_distance)
self_image = image_factor * C / (4 * oxide_distance)

# ---------- Quantum contact density in a pure Coulomb field ----------
def quantum_contact(g):
    """n(0)/n0 for one isotropic mass; g = l sqrt(m kT)/hbar."""
    n = np.arange(1, 3001)
    bound = (2*np.pi)**1.5 * g**3 / np.pi * np.sum(np.exp(g*g/(2*n*n)) / n**3)
    def f(k):
        y = 2 * np.pi * g / k
        return np.sqrt(2/np.pi) * k*k*np.exp(-k*k/2) * y / (-np.expm1(-y))
    return bound + quad(f, 0, 0.2)[0] + quad(f, 0.2, 12)[0]
weak = 0.01
# Second-order terms are about one percent of the first-order rise here
assert abs((quantum_contact(weak) - 1) / (np.sqrt(2*np.pi)*weak) - 1) < 0.03
coupling = l / np.sqrt(hbar2_over_m0 / (mass_cond * kT))
contact = quantum_contact(coupling)
path_bound = np.exp(np.sqrt(2 * np.pi) * coupling)
assert contact > path_bound

# ---------- Output ----------
print(f"Relative permittivity of Si (rough): {eps_r:.1f}")
print(f"Temperature: {temperature:.0f} K; kT = {kT*1e3:.3f} meV")
print(f"Reference density n0: {density_cm3:.1e} cm^-3")
print(f"Smoothing sigma: {sigma:.2f} nm; ball radius R: {ball_radius:.1f} nm")
print(f"e^2/(4 pi eps0): {coulomb_vacuum:.5f} eV nm")
print(f"C in silicon: {C:.5f} eV nm")
print(f"Length l = C/kT: {l:.4f} nm")
for delta, count in zip(cutoffs, cut_counts):
    print(f"Boltzmann count, cut-off {delta:.2f} nm: {count:.4g} electrons")
print(f"Integral / leading growth law at {small} nm: {growth_ratio:.5f}")
print(f"Same with first correction, 1 + 4 delta/l: {1 + 4/x_small:.5f}")
print(f"Debye length: {debye:.3f} nm")
print(f"Screened/bare integral at {small} nm: {screen_ratio:.5f}")
print(f"Lower bound exp(-l/Debye length): {screen_floor:.5f}")
print(f"Fermi-Dirac count, 0.005 nm to R: {fermi_total:.4f} electrons")
print(f"CENTRAL DEPTH: {depth*1e3:.2f} meV = {depth/kT:.3f} kT")
print(f"Depth by random sampling: {C*mean_inv*1e3:.2f} +- {C*err_inv*1e3:.2f} meV")
print(f"Smoothed energy at r = 1 nm: {smoothed_energy(1.0)*1e3:.2f} meV")
print(f"Bare energy at r = 1 nm: {-C*1e3:.2f} meV")
print(f"Smoothed energy at r = 3 nm: {smoothed_energy(3.0)*1e3:.2f} meV")
print(f"Bare energy at r = 3 nm: {-C/3*1e3:.2f} meV")
print(f"Central density ratio exp(depth/kT): {np.exp(depth/kT):.2f}")
print(f"Smoothed Boltzmann count in ball: {smooth_count:.4f} electrons")
print(f"Uniform count in ball: {uniform_count:.4f} electrons")
print(f"Depth if exp(-r^2/a^2), a = 1 nm: {depth*np.sqrt(2)*1e3:.2f} meV")
print(f"Masses long., trans. (rough): {mass_long:.3f}, {mass_trans:.3f} m0")
print(f"Conductivity mass: {mass_cond:.4f} m0")
print(f"Path variance from ring: {path_variance:.5f} hbar^2/(m kT)")
print(f"Thermal sigma, conductivity mass: {sigma_c:.3f} nm")
print(f"Thermal sigma, long. and trans.: {sigma_l:.3f}, {sigma_t:.3f} nm")
print(f"Depth, thermal isotropic sigma: {depth_iso*1e3:.2f} meV")
print(f"Depth, thermal anisotropic sigma: {depth_aniso*1e3:.2f} meV")
print(f"At 77 K: thermal sigma {sigma77:.3f} nm, depth {depth77*1e3:.2f} meV")
print(f"At 77 K: that depth in kT: {depth77/kT77:.2f}")
print(f"Depth with Debye screening: {depth_screened*1e3:.2f} meV")
print(f"Lattice constant (rough): {lattice_constant:.3f} nm")
print(f"Valence Thomas-Fermi wave number: {k_tf:.2f} nm^-1")
print(f"Depth change, short-range dielectric: {(depth_eps_q-depth)*1e3:+.2f} meV")
print(f"Band density of states Nc: {Nc*1e21:.3e} cm^-3")
print(f"Central Boltzmann density / Nc: {centre_boltzmann:.4f}")
print(f"Central Fermi/Boltzmann density: {centre_fermi/centre_boltzmann:.4f}")
print(f"Oxide permittivity, distance: {eps_oxide:.1f}, {oxide_distance:.1f} nm")
print(f"Electron energy from donor image: {donor_image*1e3:+.2f} meV")
print(f"Electron energy from own image: {self_image*1e3:+.2f} meV")
print(f"Quantum Coulomb contact density / n0: {contact:.2f}")
print(f"Path-average lower bound on it: {path_bound:.2f}")
print("PASS")
```

Running it gives:

```
Relative permittivity of Si (rough): 11.7
Temperature: 300 K; kT = 25.852 meV
Reference density n0: 1.0e+17 cm^-3
Smoothing sigma: 1.00 nm; ball radius R: 5.0 nm
e^2/(4 pi eps0): 1.43996 eV nm
C in silicon: 0.12307 eV nm
Length l = C/kT: 4.7607 nm
Boltzmann count, cut-off 1.00 nm: 0.2639 electrons
Boltzmann count, cut-off 0.50 nm: 0.6684 electrons
Boltzmann count, cut-off 0.25 nm: 248.9 electrons
Boltzmann count, cut-off 0.10 nm: 1.368e+13 electrons
Integral / leading growth law at 0.02 nm: 1.01717
Same with first correction, 1 + 4 delta/l: 1.01680
Debye length: 12.929 nm
Screened/bare integral at 0.02 nm: 0.69216
Lower bound exp(-l/Debye length): 0.69196
Fermi-Dirac count, 0.005 nm to R: 0.7420 electrons
CENTRAL DEPTH: 98.20 meV = 3.798 kT
Depth by random sampling: 98.24 +- 0.07 meV
Smoothed energy at r = 1 nm: -84.02 meV
Bare energy at r = 1 nm: -123.07 meV
Smoothed energy at r = 3 nm: -40.91 meV
Bare energy at r = 3 nm: -41.02 meV
Central density ratio exp(depth/kT): 44.63
Smoothed Boltzmann count in ball: 0.2417 electrons
Uniform count in ball: 0.0524 electrons
Depth if exp(-r^2/a^2), a = 1 nm: 138.87 meV
Masses long., trans. (rough): 0.916, 0.190 m0
Conductivity mass: 0.2582 m0
Path variance from ring: 0.08331 hbar^2/(m kT)
Thermal sigma, conductivity mass: 0.975 nm
Thermal sigma, long. and trans.: 0.518, 1.137 nm
Depth, thermal isotropic sigma: 100.68 meV
Depth, thermal anisotropic sigma: 106.51 meV
At 77 K: thermal sigma 1.925 nm, depth 51.01 meV
At 77 K: that depth in kT: 7.69
Depth with Debye screening: 89.24 meV
Lattice constant (rough): 0.543 nm
Valence Thomas-Fermi wave number: 20.86 nm^-1
Depth change, short-range dielectric: +2.19 meV
Band density of states Nc: 2.738e+19 cm^-3
Central Boltzmann density / Nc: 0.1630
Central Fermi/Boltzmann density: 0.9470
Oxide permittivity, distance: 3.9, 5.0 nm
Electron energy from donor image: -6.15 meV
Electron energy from own image: +3.08 meV
Quantum Coulomb contact density / n0: 48.36
Path-average lower bound on it: 34.19
PASS
```
